# Two derivations of $U(4l+2)$ and $Sp(4l+2)$ from a shell's double tensors: verification in Python

```python
"""Double tensors W^(kappa k) of a shell: u(4l+2) and sp(4l+2).
Matrices come from ladder operators only, Fock operators from Jordan-Wigner;
they are tested against the 3j/6j formulas (sympy): closure, grading, the
symplectic form, group exponentials, pair operator, Casimirs, Mn2+ d^5."""
import numpy as np
import scipy.sparse as sp
from functools import lru_cache
from math import comb, sqrt
from scipy.linalg import expm, schur
from scipy.constants import e, h, c
from sympy import Rational as R
from sympy.physics.wigner import clebsch_gordan, wigner_3j, wigner_6j

TOL = 1e-10
rng = np.random.default_rng(1)

def jmats(tj):
    """Jz, J+, J- for j = tj/2, basis m = j, j-1, ..., -j."""
    j = tj / 2
    m = j - np.arange(tj + 1)
    Jp = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.diag(m), Jp, Jp.T

def unit_tensors(tj):
    """v^k_k = (-1)^k J+^k normalised, lowered by commutators with J-."""
    _, Jp, Jm = jmats(tj)
    out = {}
    for k in range(tj + 1):
        T = (-1) ** k * np.linalg.matrix_power(Jp, k)
        T = T / np.linalg.norm(T)
        out[k, k] = T
        for q in range(k, -k, -1):
            T = (Jm @ T - T @ Jm) / sqrt(k * (k + 1) - q * (q - 1))
            out[k, q - 1] = T
    return out

def gmat(tj):
    return np.fliplr(np.diag([(-1.0) ** i for i in range(tj + 1)]))

def shell(l):
    vs, vl = unit_tensors(1), unit_tensors(2 * l)
    w = {a + b: np.kron(vs[a], vl[b]) for a in vs for b in vl}  # (kap,pi,k,q)
    return w, np.kron(gmat(1), gmat(2 * l))

odd = lambda a: (a[0] + a[2]) % 2 == 1

@lru_cache(None)
def cg(k1, q1, k2, q2, k3):
    return float(clebsch_gordan(k1, k2, k3, q1, q2, q1 + q2))

@lru_cache(None)
def sixj(k1, k2, k3, tj):
    return float(wigner_6j(k1, k2, k3, R(tj, 2), R(tj, 2), R(tj, 2)))

def comm_terms(l, a, b):
    """Derived structure constants: list of (label, coefficient, factors)."""
    (x1, p1, k1, q1), (x2, p2, k2, q2) = a, b
    root = sqrt((2*x1+1) * (2*x2+1) * (2*k1+1) * (2*k2+1))
    out = []
    for x3 in range(max(abs(x1-x2), abs(p1+p2)), min(1, x1+x2) + 1):
        for k3 in range(max(abs(k1-k2), abs(q1+q2)), min(2*l, k1+k2) + 1):
            if (x1+x2+x3+k1+k2+k3) % 2 == 1:
                f = (cg(x1, p1, x2, p2, x3), cg(k1, q1, k2, q2, k3),
                     sixj(x1, x2, x3, 1), sixj(k1, k2, k3, 2*l))
                co = (-1) ** (x3+k3+1) * 2 * root * f[0]*f[1]*f[2]*f[3]
                out.append(((x3, p1+p2, k3, q1+q2), co, f))
    return out

# ladder-built v equals the 3j definition, and (-1)^(2j) times the coupled form
for tj in (1, 2, 4, 6):
    j = R(tj, 2)
    for (k, q), T in unit_tensors(tj).items():
        A3, Ac = np.zeros_like(T), np.zeros_like(T)
        for i in range(tj + 1):
            if 0 <= i + q <= tj:
                m, mp = j - i, j - i - q
                A3[i, i+q] = (-1)**i * sqrt(2*k+1) * float(wigner_3j(j, k, j, -m, q, mp))
                Ac[i, i+q] = (-1)**int(j+mp) * cg(j, m, j, -mp, k)
        assert abs(T - A3).max() < TOL and abs(T - (-1)**tj * Ac).max() < TOL

print("Counts (dimensionless)")
for l in range(4):
    w, g = shell(l)
    N = 4 * l + 2
    M = np.array([x.ravel() for x in w.values()])
    assert len(w) == N * N and abs(M @ M.T - np.eye(N * N)).max() < TOL
    assert abs(g + g.T).max() == 0 and abs(g @ g + np.eye(N)).max() == 0
    for a, x in w.items():
        assert abs(x.T - (-1)**(a[1]+a[3]) * w[a[0], -a[1], a[2], -a[3]]).max() < TOL
        assert abs(x.T @ g - (-1)**(a[0]+a[2]) * g @ x).max() < TOL
    # dimension of sp from the null space of X -> X^T g + g X
    B = np.eye(N * N).reshape(-1, N, N)
    Lmap = np.array([(X.T @ g + g @ X).ravel() for X in B])
    dim_sp = N * N - np.linalg.matrix_rank(Lmap)
    n0 = sum(odd(a) and a[0] == 0 for a in w)
    n1 = sum(odd(a) and a[0] == 1 for a in w)
    assert dim_sp == n0 + n1 == (2*l+1) * (4*l+3) and n0 == l * (2*l+1)
    print(f" l={l} N={N} all={N*N} odd={n0+n1} (kappa=0: {n0}, kappa=1: {n1})"
          f" even={N*N-n0-n1} dim sp={dim_sp}")
    if l <= 2:  # every commutator against the 6j formula
        err = 0.0
        for a in w:
            for b in w:
                D = w[a] @ w[b] - w[b] @ w[a]
                for t, co, _ in comm_terms(l, a, b):
                    D = D - co * w[t]
                err = max(err, abs(D).max())
        assert err < TOL
        print(f"     all {len(w)**2} commutators agree, max error < 1e-10")

# group level, d shell
w, g = shell(2)
N = 10
def logH(U):
    T, Z = schur(U, output="complex")
    return Z @ np.diag(np.angle(np.diag(T))) @ Z.conj().T
def rand_herm(n):
    X = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return X + X.conj().T
def odd_part(X):
    return sum(np.trace(x.T @ X) * x for a, x in w.items() if odd(a))
U = np.linalg.qr(rand_herm(N) + 1j * rand_herm(N))[0]
co = {a: np.trace(x.T @ logH(U)) for a, x in w.items()}
assert abs(expm(1j * sum(co[a] * w[a] for a in w)) - U).max() < 1e-9
for a in w:
    assert abs(co[a[0], -a[1], a[2], -a[3]] - (-1)**(a[1]+a[3]) * np.conj(co[a])) < 1e-9
U = expm(1j * odd_part(rand_herm(N))) @ expm(1j * odd_part(rand_herm(N)))
assert abs(U.T @ g @ U - g).max() < 1e-9 and abs(U.conj().T @ U - np.eye(N)).max() < 1e-9
assert abs(logH(U) - odd_part(logH(U))).max() < 1e-8
sz = np.kron(jmats(1)[0], np.eye(5))  # eigenvalue -1 case: -1 = exp(2 pi i s_z)
assert abs(odd_part(sz) - sz).max() < TOL
assert abs(expm(2j * np.pi * sz) + np.eye(N)).max() < TOL

def fock(n):
    Z, low = sp.diags([1.0, -1.0]), sp.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
    ops = []
    for i in range(n):
        m = sp.identity(1)
        for f in [Z] * i + [low] + [sp.identity(2)] * (n - i - 1):
            m = sp.kron(m, f, format="csr")
        ops.append(m)
    return ops
def What(X, an):
    return sum(X[i, k] * (an[i].T @ an[k]) for i, k in zip(*np.nonzero(abs(X) > 1e-13)))

# p shell: closure and group action in the full 64-state Fock space
wp, _ = shell(1)
ap = fock(6)
Wp = {a: What(x, ap).toarray() for a, x in wp.items()}
for a in wp:
    for b in wp:
        D = Wp[a] @ Wp[b] - Wp[b] @ Wp[a]
        assert abs(D - sum(co * Wp[t] for t, co, _ in comm_terms(1, a, b))).max() < TOL
H = rand_herm(6)
U, UF = expm(1j * H), expm(1j * What(H, ap).toarray())
rhs = sum(U[i, 2] * ap[i].T.toarray() for i in range(6))
assert abs(UF @ ap[2].T.toarray() @ UF.conj().T - rhs).max() < 1e-9

# d shell in the 1024-state Fock space
an = fock(N)
for i in range(N):
    for k in range(N):
        D = an[i] @ an[k].T + an[k].T @ an[i] - (i == k) * sp.identity(2**N)
        assert abs(D).max() < TOL
W = {a: What(x, an) for a, x in w.items()}
nd = What(np.eye(N), an).diagonal()
Ad = sum(0.5 * g[i, k] * (an[i].T @ an[k].T) for i, k in zip(*np.nonzero(g)))
A = Ad.T
assert abs(A @ Ad - Ad @ A - sp.diags(5 - nd)).max() < TOL
for a in w:
    size = abs(W[a] @ Ad - Ad @ W[a]).max()
    assert size < TOL if odd(a) else size > 0.05
Call = sum(x.T @ x for x in W.values())
Codd = sum(x.T @ x for a, x in W.items() if odd(a))
assert abs(Call - sp.diags(nd * (N + 1 - nd))).max() < TOL
assert abs(Codd - sp.diags(nd * (N + 2 - nd) / 2) + 2 * Ad @ A).max() < TOL

a, b = (1, 1, 2, 1), (1, -1, 2, 0)
print("d shell: [W(12)_{1,1}, W(12)_{-1,0}], root [1,1,2,2]^(1/2) = 15")
D, DF = w[a] @ w[b] - w[b] @ w[a], W[a] @ W[b] - W[b] @ W[a]
for t, co, f in comm_terms(2, a, b):
    tr = np.trace(w[t].T @ D)
    assert abs(tr - co) < TOL and odd(t)
    DF = DF - co * W[t]
    print(f" W({t[0]}{t[2]})_{{{t[1]},{t[3]}}}: CGs={f[0]:.6f} CGl={f[1]:.6f} "
          f"6js={f[2]:.6f} 6jl={f[3]:.6f} coef={co:.6f} trace={tr:.6f}")
assert abs(DF).max() < TOL

idx = np.nonzero(np.round(nd) == 5)[0]
ev, vec = np.linalg.eigh(Codd[idx][:, idx].toarray())
print(f"d^5: states={len(idx)}, sum_all W+W = {5*(N+1-5)}, n(N+2-n)/2 = {5*(N+2-5)/2}")
sel = {}
for v in (1, 3, 5):
    sel[v] = abs(ev - v * (N + 2 - v) / 2) < 1e-8
    assert sel[v].sum() == comb(N, v) - (comb(N, v - 2) if v > 1 else 0)
    print(f" v={v}: sum_odd W+W={ev[sel[v]].mean():.4f} "
          f"A+A={(5-v)*(N+2-5-v)/4:.1f} states={sel[v].sum()}")
assert sum(s.sum() for s in sel.values()) == 252

# spin-orbit coupling, an even tensor, acting on 6S, M_S = 5/2
S, L = jmats(1), jmats(4)
ls = np.kron(S[0], L[0]) + 0.5 * (np.kron(S[1], L[2]) + np.kron(S[2], L[1]))
pref = sqrt(2 * 3 * 5 / 6)
assert abs(ls - pref * sum((-1)**q * w[1, -q, 1, q] for q in (-1, 0, 1))).max() < TOL
psi = np.zeros(2**N)
psi[0] = 1.0
for i in range(5):
    psi = an[i].T @ psi
assert np.linalg.norm(A @ psi) < TOL and abs(psi @ (Codd @ psi) - 17.5) < TOL
phi = What(ls, an) @ psi
Aphi = A @ phi
n2 = phi @ phi
wt = {v: np.sum((vec[:, sel[v]].T @ phi[idx])**2) / n2 for v in sel}
assert abs(n2 - 5) < TOL and abs(Aphi @ Aphi / n2 - 2) < TOL and abs(wt[3] - 1) < 1e-9
zeta = 0.04
cm = e / (h * c * 100)
print(f"spin-orbit prefactor sqrt(l(l+1)(2l+1)/6) = {pref:.6f}")
print("squared amplitudes of H|6S> (zeta^2):", np.round(np.sort(phi[abs(phi) > 1e-9]**2), 4))
print("squared amplitudes of A H|6S> (zeta^2):", np.round(np.sort(Aphi[abs(Aphi) > 1e-9]**2), 4))
print(f"|H 6S|^2 = {n2:.4f} zeta^2, |A H 6S|^2 = {Aphi @ Aphi:.4f} zeta^2, "
      f"<A+A> = {Aphi @ Aphi / n2:.4f}")
print(f"seniority weights v=1,3,5: {wt[1]:.6f} {wt[3]:.6f} {wt[5]:.6f}")
print(f"1 eV = {cm:.2f} cm^-1; zeta (chosen) = {zeta} eV = {zeta*cm:.1f} cm^-1")
print(f"|H 6S| = {zeta*sqrt(n2):.5f} eV = {zeta*sqrt(n2)*cm:.1f} cm^-1")
print("ALL CHECKS PASSED")
```

Printed output:

```
Counts (dimensionless)
 l=0 N=2 all=4 odd=3 (kappa=0: 0, kappa=1: 3) even=1 dim sp=3
     all 16 commutators agree, max error < 1e-10
 l=1 N=6 all=36 odd=21 (kappa=0: 3, kappa=1: 18) even=15 dim sp=21
     all 1296 commutators agree, max error < 1e-10
 l=2 N=10 all=100 odd=55 (kappa=0: 10, kappa=1: 45) even=45 dim sp=55
     all 10000 commutators agree, max error < 1e-10
 l=3 N=14 all=196 odd=105 (kappa=0: 21, kappa=1: 84) even=91 dim sp=105
d shell: [W(12)_{1,1}, W(12)_{-1,0}], root [1,1,2,2]^(1/2) = 15
 W(01)_{0,1}: CGs=0.577350 CGl=-0.547723 6js=0.408248 6jl=-0.100000 coef=0.387298 trace=0.387298
 W(03)_{0,1}: CGs=0.577350 CGl=0.447214 6js=0.408248 6jl=0.114286 coef=0.361403 trace=0.361403
 W(12)_{0,1}: CGs=0.707107 CGl=-0.267261 6js=-0.333333 6jl=-0.042857 coef=-0.080992 trace=-0.080992
 W(14)_{0,1}: CGs=0.707107 CGl=0.654654 6js=-0.333333 6jl=0.057143 coef=-0.264520 trace=-0.264520
d^5: states=252, sum_all W+W = 30, n(N+2-n)/2 = 17.5
 v=1: sum_odd W+W=5.5000 A+A=6.0 states=10
 v=3: sum_odd W+W=13.5000 A+A=2.0 states=110
 v=5: sum_odd W+W=17.5000 A+A=0.0 states=132
spin-orbit prefactor sqrt(l(l+1)(2l+1)/6) = 2.236068
squared amplitudes of H|6S> (zeta^2): [1.  1.  1.5 1.5]
squared amplitudes of A H|6S> (zeta^2): [4. 6.]
|H 6S|^2 = 5.0000 zeta^2, |A H 6S|^2 = 10.0000 zeta^2, <A+A> = 2.0000
seniority weights v=1,3,5: 0.000000 1.000000 0.000000
1 eV = 8065.54 cm^-1; zeta (chosen) = 0.04 eV = 322.6 cm^-1
|H 6S| = 0.08944 eV = 721.4 cm^-1
ALL CHECKS PASSED
```
